# Wannier excitons in momentum space: disk average and lattice correction: verification in Python

```python
"""
Result under test: on a square k mesh of spacing D, the Wannier equation with
V(q) = -C/[q(kappa+r0*q)] and V(0) replaced by its mean over a disk of cell area
has a state-independent error linear in D; a lattice constant removes it.
C = e^2/(2 eps0), A = hbar^2/(2 mu), r0 = screening length, kappa = surroundings.
Energies are in eV and lengths in nm inside the program; E = 0 is the pair edge.
Reference: radial real-space Galerkin solution with the Struve-Neumann potential.
"""
import warnings
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.fft import rfft2, irfft2, next_fast_len
from scipy.integrate import quad, solve_bvp
from scipy.linalg import eigh
from scipy.sparse.linalg import LinearOperator, lobpcg
from scipy.special import eval_genlaguerre, struve, y0

warnings.filterwarnings("ignore")  # eigensolver residuals are asserted below

mass, r0, kappa, gap = 0.25, 4.0, 4.0, 2.2
C = sc.e / (2 * sc.epsilon_0) * 1e9
A = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18
cutoff = 12.0


def keldysh(q):
    return -C / (q * (kappa + r0 * q))


def disk_mean(spacing):
    R = spacing / np.sqrt(np.pi)
    return -2 * C / (r0 * R**2) * np.log1p(r0 * R / kappa)


def potential(r, kap=kappa):
    x = kap * r / r0
    return -C / (4 * r0) * (struve(0, x) - y0(x))


# ---------- radial real-space solver ----------
nodes, weights = np.polynomial.legendre.leggauss(600)
root_max = np.sqrt(200.0)
root = 0.5 * root_max * (nodes + 1)
r = root**2
w = 0.5 * root_max * weights * 2 * root * r  # measure r dr


def radial(m, V, size=50, beta=1.2):
    """Energies, normalized radial functions, and s-function values at r=0."""
    f, df = [], []
    for n in range(size):
        env = r**m * np.exp(-beta * r)
        val = env * eval_genlaguerre(n, 2 * m + 1, 2 * beta * r)
        der = (m / r - beta) * val
        if n > 0:
            der = der - 2 * beta * env * eval_genlaguerre(
                n - 1, 2 * m + 2, 2 * beta * r)
        f.append(val)
        df.append(der)
    f, df = np.array(f), np.array(df)
    S = (f * w) @ f.T
    H = A * (df * w) @ df.T + (f * (w * (V + A * m * m / r**2))) @ f.T
    E, c = eigh(H, S)
    return E, c.T @ f, c.T @ (np.arange(size) + 1.0)


def polarizability(Es, Rs, Ep, Rp):
    dipole = (Rp * w * r) @ Rs
    return np.sum(dipole**2 / (Ep - Es))


# two-dimensional hydrogen validates the radial solver
ke = C / (2 * np.pi)
bohr = 2 * A * kappa / ke
hartree = ke / (kappa * bohr)
Eh, Rh, _ = radial(0, -ke / (kappa * r))
Ehp, Rhp, _ = radial(1, -ke / (kappa * r))
assert np.allclose(Eh[:2], [-2 * hartree, -2 * hartree / 9], rtol=1e-6)
alpha_h = polarizability(Eh[0], Rh[0], Ehp, Rhp) * hartree / bohr**2
assert abs(alpha_h - 21 / 128) < 1e-5

# real-space potential against the defining Hankel integral
for rr in (0.5, 3.0):
    integral = mp.quadosc(lambda q: mp.besselj(0, q * rr) / (kappa + r0 * q),
                          [0, mp.inf], omega=rr)
    assert abs(-C / (2 * np.pi) * float(integral) - potential(rr)) < 1e-6

Es, Rs, origin = radial(0, potential(r))
Ep, Rp, _ = radial(1, potential(r))
basis_change = abs(radial(0, potential(r), size=35)[0][0] - Es[0])
assert basis_change < 2e-5
reference = np.array([Es[0], Ep[0], Es[1]])
r2 = np.array([np.sum(w * r**2 * R**2) for R in (Rs[0], Rp[0], Rs[1])])
contact = origin[0]**2 / (2 * np.pi)  # |psi_1s(0)|^2


# ---------- lattice constants and the central weight ----------
def epstein(s):
    s = mp.mpf(s)
    beta = mp.power(4, -s) * (mp.zeta(s, mp.mpf(1) / 4)
                              - mp.zeta(s, mp.mpf(3) / 4))
    return float(4 * mp.zeta(s) * beta)


Z1, Z3 = epstein(0.5), epstein(-0.5)


def lattice_weight(D):
    return -Z1 * D / kappa - r0 * D**2 / kappa**2 - Z3 * r0**2 * D**3 / kappa**3


def predicted_error(D, mean_r2):
    disk_weight = -disk_mean(D) * D**2 / C
    return C / (4 * np.pi**2) * (lattice_weight(D) - disk_weight
                                 + Z3 * mean_r2 * D**3 / (4 * kappa))


# direct punctured sum of a Gaussian times the kernel
D = 0.1
i = np.arange(-70, 71) * D
q = np.hypot(i[:, None], i[None, :])
q = q[q > 0]
missing = (quad(lambda t: 2 * np.pi * np.exp(-t * t) / (kappa + r0 * t), 0, 8,
                epsabs=1e-12)[0]
           - D**2 * np.sum(np.exp(-q**2) / (q * (kappa + r0 * q))))
assert abs(missing - lattice_weight(D) - Z3 * D**3 / kappa) < 1e-6
R = D / np.sqrt(np.pi)
mean = quad(lambda t: 2 * np.pi * t * keldysh(t), 0, R)[0] / (np.pi * R**2)
assert abs(mean / disk_mean(D) - 1) < 1e-9
square_constant = quad(lambda t: 4 / np.cos(t), 0, np.pi / 4)[0]
disk_constant = 2 * np.sqrt(np.pi)


# ---------- momentum-space solver ----------
def convolution(D, K, kernel, centre):
    n = int(round(K / D))
    side = 2 * n + 1
    pad = next_fast_len(4 * n + 1, True)
    d = np.fft.fftfreq(pad, 1 / pad) * D
    q = np.hypot(d[:, None], d[None, :])
    q[0, 0] = 1.0
    table = kernel(q)
    table[0, 0] = centre
    that = rfft2(table * (D / (2 * np.pi))**2)

    def apply(fields):
        out = irfft2(rfft2(fields, s=(pad, pad)) * that, s=(pad, pad))
        return out[:, :side, :side]
    return apply


def mesh(D, K):
    n = int(round(K / D))
    k = np.arange(-n, n + 1) * D
    return np.meshgrid(k, k, indexing="ij")


def momentum(D, K=cutoff, kernel=keldysh, centre=None, states=4):
    """Lowest levels in order 1s, 2p, 2p, 2s and their mesh vectors."""
    centre = disk_mean(D) if centre is None else centre
    kx, ky = mesh(D, K)
    k2 = kx**2 + ky**2
    side = len(kx)
    T = (A * k2).ravel()
    conv = convolution(D, K, kernel, centre)

    def ham(x):
        fields = x.T.reshape(-1, side, side)
        pot = conv(fields).reshape(-1, side * side).T
        kin = (T * x.T).T
        return kin + pot.reshape(x.shape)

    def pre(x):
        return (x.T / (T + 0.3)).T

    N = side * side
    H = LinearOperator((N, N), matvec=ham, matmat=ham, dtype=float)
    P = LinearOperator((N, N), matvec=pre, matmat=pre, dtype=float)
    p_like = 1 / (1 + 6 * k2)**3
    start = [1 / (1 + k2)**2, kx * p_like, ky * p_like, 1 / (1 + 16 * k2)**2]
    X = np.array([s.ravel() / np.linalg.norm(s) for s in start[:states]]).T
    E, X = lobpcg(H, X, M=P, tol=2e-6, maxiter=150, largest=False)
    order = np.argsort(E)
    E, X = E[order], X[:, order]
    assert np.max(np.linalg.norm(ham(X) - X * E, axis=0)) < 1e-4
    return E, X.T.reshape(-1, side, side)


spacings = [0.4, 0.3, 0.2, 0.1]
levels, vectors = {}, {}
for D in spacings:
    levels[D], vectors[D] = momentum(D)
    observed = levels[D][0] - reference[0]
    # allowance covers the finite momentum cutoff and higher powers of D
    assert abs(observed - predicted_error(D, r2[0])) < 8e-5
fine = levels[0.1][[0, 1, 3]]
for j in range(3):
    assert abs(fine[j] - reference[j] - predicted_error(0.1, r2[j])) < 8e-5

# changing the diagonal shifts all levels rigidly
bare = momentum(0.4, centre=0.0)[0]
shift = -disk_mean(0.4) * (0.4 / (2 * np.pi))**2
assert np.allclose(bare - levels[0.4], shift, atol=1e-6)

# cutoff law: leading second-order estimate, hence a 30 percent allowance
wide = momentum(0.4, K=2 * cutoff, states=1)[0][0]
kx, ky = mesh(0.4, 2 * cutoff)
kk = np.hypot(kx, ky)[np.maximum(abs(kx), abs(ky)) > cutoff + 0.1]
tail = np.sum(keldysh(kk)**2 * contact / (A * kk**2 - Es[0]))
tail *= (0.4 / (2 * np.pi))**2
cut_gain = levels[0.4][0] - wide
assert abs(cut_gain / tail - 1) < 0.30


def corrected(D):
    weight = -disk_mean(D) * D**2 / C
    return levels[D][0] - C / (4 * np.pi**2) * (lattice_weight(D) - weight)


assert abs(corrected(0.1) - reference[0]) < 6e-5

# ---------- neglected effects ----------
# symmetric two-band model: dispersion and Bloch overlaps
ham_vectors = []
for k in (np.array([0.7, 0.4]), np.array([-0.3, 1.1])):
    a = np.sqrt(gap * A / 2)
    h = np.array([[gap / 2, a * (k[0] - 1j * k[1])],
                  [a * (k[0] + 1j * k[1]), -gap / 2]])
    e, u = np.linalg.eigh(h)
    pair = np.sqrt(gap**2 + 2 * gap * A * (k @ k))
    assert abs(e[1] - e[0] - pair) < 1e-12
    val = u[:, 0] * abs(u[1, 0]) / u[1, 0]
    con = u[:, 1] * abs(u[0, 1]) / u[0, 1]
    half = 0.5 * np.arccos(gap / pair)
    ham_vectors.append((con, val, half, np.arctan2(k[1], k[0])))
(c1, v1, h1, p1), (c2, v2, h2, p2) = ham_vectors
overlap = np.vdot(c1, c2) * np.vdot(v2, v1)
formula = (np.cos(h1) * np.cos(h2)
           + np.sin(h1) * np.sin(h2) * np.exp(1j * (p2 - p1)))**2
assert abs(overlap - formula) < 1e-12

D = 0.2
phi = vectors[D][0]
kx, ky = mesh(D, cutoff)
T = A * (kx**2 + ky**2)
pair = np.sqrt(gap**2 + 2 * gap * T)
half, angle = 0.5 * np.arccos(gap / pair), np.arctan2(ky, kx)
co, si = np.cos(half), np.sin(half)
parts = np.array([co**2 * phi,
                  np.sqrt(2) * co * si * np.cos(angle) * phi,
                  np.sqrt(2) * co * si * np.sin(angle) * phi,
                  si**2 * np.cos(2 * angle) * phi,
                  si**2 * np.sin(2 * angle) * phi])
conv = convolution(D, cutoff, keldysh, disk_mean(D))
dispersion_shift = np.sum(phi**2 * (pair - gap - T))
overlap_shift = np.sum(parts * conv(parts)) - np.sum(phi * conv(phi[None])[0])

# uniform charges in a dielectric film of finite thickness
thickness = 0.6
eps_film = 2 * r0 / thickness


def slab(q):
    x = q * thickness / 2
    t = np.tanh(x)
    return -C / (r0 * q**2) * (1 - kappa * t / (x * (eps_film * t + kappa)))


qt = 2.0
z = np.linspace(0, thickness / 2, 30)
film = solve_bvp(
    lambda z, y: np.array([y[1], qt**2 * y[0] - 2 / (eps_film * thickness),
                           y[0]]),
    lambda a, b: np.array([a[1], a[2], eps_film * b[1] + kappa * qt * b[0]]),
    z, np.zeros((3, 30)), tol=1e-8)
assert film.success
assert abs(-C * film.y[2, -1] * 2 / thickness / slab(qt) - 1) < 1e-5
small_q = 0.01
difference = convolution(D, cutoff, lambda q: slab(q) - keldysh(q),
                         slab(small_q) - keldysh(small_q))
thickness_shift = np.sum(phi * difference(phi[None])[0])

# larger dielectric constant of the surroundings
kappa_slow = 5.0
slow_energy = radial(0, potential(r, kappa_slow))[0][0]

# static screening by thermal channel carriers (mass 2*mu, fourfold degenerate)
temperature, carriers = 300.0, 0.01
kT = sc.k * temperature / sc.e
thermal_density = 4 * kT * 2 / (4 * np.pi * A)


def density(level):
    return thermal_density * np.log1p(np.exp(level / kT))


compress = thermal_density / kT * (1 - np.exp(-carriers / thermal_density))
level = kT * np.log(np.expm1(carriers / thermal_density))
slope = (density(level + 1e-5) - density(level - 1e-5)) / 2e-5
assert abs(slope / compress - 1) < 1e-5
screen = C * compress


def doped(q):
    return -C / (kappa * q + r0 * q**2 + screen)


doped_energy = momentum(0.2, kernel=doped, centre=-C / screen, states=1)[0][0]
doped_fine = momentum(0.15, kernel=doped, centre=-C / screen, states=1)[0][0]
assert abs(doped_energy - doped_fine) < 3e-4

# in-plane field
field = 0.01  # V/nm
alpha = polarizability(Es[0], Rs[0], Ep, Rp)
stark = -0.5 * alpha * field**2
ionizing = -Es[0] / np.sqrt(r2[0])

# ---------- output ----------
meV = 1e3
print(f"reduced mass = {mass:.2f} m0")
print(f"screening length r0 = {r0:.1f} nm")
print(f"surrounding dielectric constant = {kappa:.1f}")
print(f"transport gap (input) = {gap:.2f} eV")
print(f"A = {A:.5f} eV nm^2;  C = {C:.4f} eV nm")
print(f"momentum cutoff = {cutoff:.1f} 1/nm")
print(f"lattice constants: -Z(1/2) = {-Z1:.6f}, Z(-1/2) = {Z3:.6f}")
print(f"disk constant = {disk_constant:.6f}")
print(f"square-cell constant = {square_constant:.6f}")
linear = C * (-Z1 - disk_constant) / (4 * np.pi**2 * kappa)
print(f"linear error coefficient = {linear*meV:.3f} meV nm")
for name, E, size in zip(("1s", "2p", "2s"), reference, r2):
    print(f"radial {name}: E = {E*meV:.3f} meV, rms r = {np.sqrt(size):.3f} nm")
print(f"radial basis change 35 to 50, 1s = {basis_change*meV:.5f} meV")
print("1s: spacing 1/nm | disk E | error | predicted | corrected E (meV)")
for D in spacings:
    print(f"{D:.1f} | {levels[D][0]*meV:.3f} | "
          f"{(levels[D][0]-reference[0])*meV:.3f} | "
          f"{predicted_error(D, r2[0])*meV:.3f} | {corrected(D)*meV:.3f}")
for j, name in ((1, "2p"), (2, "2s")):
    print(f"{name} at 0.1 1/nm: error = {(fine[j]-reference[j])*meV:.3f} meV, "
          f"predicted = {predicted_error(0.1, r2[j])*meV:.3f} meV")
print(f"disk mean at 0.1 1/nm = {disk_mean(0.1):.3f} eV nm^2")
print(f"rigid shift if diagonal omitted at 0.4 1/nm = {shift*meV:.3f} meV")
print(f"1s contact density = {contact:.4f} 1/nm^2")
print(f"cutoff 12 to 24 1/nm lowers 1s by {cut_gain*meV:.4f} meV")
print(f"cutoff-law estimate = {tail*meV:.4f} meV")
print(f"binding energy = {-Es[0]*meV:.2f} meV")
print(f"optical line = {gap+Es[0]:.4f} eV")
print(f"two-band dispersion shift = {dispersion_shift*meV:.2f} meV")
print(f"two-band overlap shift = {overlap_shift*meV:.2f} meV")
print(f"film thickness = {thickness:.1f} nm, film constant = {eps_film:.2f}")
print(f"shift from sheet to film with this constant = {thickness_shift*meV:.2f} meV")
print(f"binding with surroundings {kappa_slow:.1f} = {-slow_energy*meV:.2f} meV")
print(f"carrier density = {carriers*1e14:.1e} cm^-2")
print(f"thermal band density = {thermal_density*1e14:.2e} cm^-2")
print(f"static carrier screening term = {screen:.3f} 1/nm")
print(f"binding with static carriers = {-doped_fine*meV:.2f} meV")
print(f"temperature = {temperature:.0f} K, kT = {kT*meV:.2f} meV")
print(f"binding / kT = {-Es[0]/kT:.2f}")
print(f"polarizability = {alpha:.3f} e^2 nm^2/eV")
print(f"Stark shift at {field*10:.1f} MV/cm = {stark*meV:.3f} meV")
print(f"binding energy over e times rms radius = {ionizing*10:.2f} MV/cm")
print("PASS")
```

Running it gives:

```
reduced mass = 0.25 m0
screening length r0 = 4.0 nm
surrounding dielectric constant = 4.0
transport gap (input) = 2.20 eV
A = 0.15240 eV nm^2;  C = 9.0476 eV nm
momentum cutoff = 12.0 1/nm
lattice constants: -Z(1/2) = 3.900265, Z(-1/2) = -0.228824
disk constant = 3.544908
square-cell constant = 3.525494
linear error coefficient = 20.360 meV nm
radial 1s: E = -214.009 meV, rms r = 1.345 nm
radial 2p: E = -70.566 meV, rms r = 3.675 nm
radial 2s: E = -54.204 meV, rms r = 5.343 nm
radial basis change 35 to 50, 1s = 0.00001 meV
1s: spacing 1/nm | disk E | error | predicted | corrected E (meV)
0.4 | -206.588 | 7.421 | 7.422 | -214.390
0.3 | -208.215 | 5.794 | 5.785 | -214.160
0.2 | -210.027 | 3.982 | 3.970 | -214.045
0.1 | -211.974 | 2.035 | 2.023 | -214.002
2p at 0.1 1/nm: error = 1.984 meV, predicted = 1.984 meV
2s at 0.1 1/nm: error = 1.936 meV, predicted = 1.935 meV
disk mean at 0.1 1/nm = -78.002 eV nm^2
rigid shift if diagonal omitted at 0.4 1/nm = 73.255 meV
1s contact density = 0.3052 1/nm^2
cutoff 12 to 24 1/nm lowers 1s by 0.0110 meV
cutoff-law estimate = 0.0105 meV
binding energy = 214.01 meV
optical line = 1.9860 eV
two-band dispersion shift = -5.98 meV
two-band overlap shift = 9.80 meV
film thickness = 0.6 nm, film constant = 13.33
shift from sheet to film with this constant = -3.33 meV
binding with surroundings 5.0 = 172.23 meV
carrier density = 1.0e+12 cm^-2
thermal band density = 1.08e+13 cm^-2
static carrier screening term = 3.343 1/nm
binding with static carriers = 61.55 meV
temperature = 300 K, kT = 25.85 meV
binding / kT = 8.28
polarizability = 11.508 e^2 nm^2/eV
Stark shift at 0.1 MV/cm = -0.575 meV
binding energy over e times rms radius = 1.59 MV/cm
PASS
```
